# Vibrational Ground-State Overlap for Two Modes with Duschinsky Rotation

When a defect in SiO2 near the silicon interface captures or emits a charge, its atoms find themselves in a new potential. The equilibrium positions shift, the vibrational frequencies change, and the new normal modes are mixtures of the old ones. Nonradiative multiphonon theory describes the atomic part of such a transition through overlaps between the vibrational states of the two wells. This problem treats the overlap of the two ground states for two modes.

Let \(Q=(Q_1,Q_2)^T\) be the mass-weighted normal coordinates of the initial well, measured from its minimum, with angular frequencies \(\omega_1,\omega_2\). Mass weighting makes the kinetic energy \(\tfrac12(\dot Q_1^2+\dot Q_2^2)\). The final well has its minimum at \(Q=\Delta\), frequencies \(\omega_1',\omega_2'\), and normal coordinates

\[
Q'=J(Q-\Delta),\qquad J=\begin{pmatrix}c&s\\-s&c\end{pmatrix},\qquad c=\cos\theta,\; s=\sin\theta .
\]

The matrix \(J\) is the Duschinsky rotation. Both wells are assumed harmonic, and the same two coordinates are assumed to suffice in both charge states. It is convenient to write

\[
a_i=\frac{\omega_i}{\hbar},\qquad b_i=\frac{\omega_i'}{\hbar},\qquad \Gamma=\mathrm{diag}(a_1,a_2),\qquad \Gamma'=\mathrm{diag}(b_1,b_2).
\]

"Zero temperature" says that the initial ground state alone is occupied. The overlap itself contains no temperature.

## (a) Write the overlap as an integral over the initial coordinates.

**Solution.** For one mode, try \(\psi=(a/\pi)^{1/4}e^{-aQ^2/2}\). Two derivatives give \(\psi''=(a^2Q^2-a)\psi\), so

\[
-\frac{\hbar^2}{2}\psi''+\frac{\omega^2Q^2}{2}\psi=\left[\frac{\hbar^2a}{2}+\frac{(\omega^2-\hbar^2a^2)Q^2}{2}\right]\psi .
\]

With \(a=\omega/\hbar\) the quadratic term vanishes and the energy is \(\hbar\omega/2\). This is the ground state. For two modes the initial state is the product

\[
\psi_0(Q)=\frac{(a_1a_2)^{1/4}}{\sqrt\pi}\,e^{-\frac12Q^T\Gamma Q}.
\]

A rotation leaves the kinetic energy unchanged, so the final state has the same form in \(Q'\). In its exponent,

\[
Q'^T\Gamma'Q'=(Q-\Delta)^TB(Q-\Delta),\qquad B=J^T\Gamma'J .
\]

Since \(|\det J|=1\), a function normalized in \(Q'\) is also normalized in \(Q\). Choosing both states real and positive fixes the phase of the overlap:

\[
\langle0'|0\rangle=\frac{(a_1a_2b_1b_2)^{1/4}}{\pi}\int d^2Q\;e^{-\frac12\left[Q^T\Gamma Q+(Q-\Delta)^TB(Q-\Delta)\right]} .
\]

## (b) Carry out the integral in matrix form.

**Solution.** Put \(A=\Gamma+B\). Because \(B\) is symmetric, the square bracket is

\[
Q^TAQ-2Q^TB\Delta+\Delta^TB\Delta .
\]

Both \(\Gamma\) and \(B\) have positive eigenvalues, so \(A\) is positive definite and can be inverted. Let \(Q_0=A^{-1}B\Delta\). Then

\[
(Q-Q_0)^TA(Q-Q_0)=Q^TAQ-2Q^TB\Delta+\Delta^TBA^{-1}B\Delta .
\]

The last term is not present in the bracket and must be subtracted. The bracket is therefore

\[
(Q-Q_0)^TA(Q-Q_0)+\Delta^T(B-BA^{-1}B)\Delta .
\]

The second part is constant and leaves the integral. In the first, shift the origin to \(Q_0\) and rotate to the eigenvectors of \(A\), with eigenvalues \(\lambda_1,\lambda_2\). Two ordinary Gaussian integrals remain:

\[
\sqrt{\frac{2\pi}{\lambda_1}}\sqrt{\frac{2\pi}{\lambda_2}}=\frac{2\pi}{\sqrt{\det A}} .
\]

Hence

\[
\langle0'|0\rangle=\frac{2(a_1a_2b_1b_2)^{1/4}}{\sqrt{\det A}}\;e^{-\frac12\Delta^T(B-BA^{-1}B)\Delta}.
\]

## (c) Simplify the exponent and interpret it.

**Solution.** Take out \(BA^{-1}\) on the left and use \(A-B=\Gamma\):

\[
B-BA^{-1}B=BA^{-1}(A-B)=BA^{-1}\Gamma .
\]

The inverse of this matrix is

\[
\Gamma^{-1}AB^{-1}=\Gamma^{-1}(\Gamma+B)B^{-1}=B^{-1}+\Gamma^{-1}.
\]

The exponent is therefore

\[
-\tfrac12\,\Delta^T\left(\Gamma^{-1}+B^{-1}\right)^{-1}\Delta .
\]

The probability density \(\psi_0^2\propto e^{-Q^T\Gamma Q}\) has the covariance matrix \(\Gamma^{-1}/2\), and that of the final state is \(B^{-1}/2\). The squared widths of the two states add, as matrices, and the displacement is measured against their sum. Rotation matters here because it turns the final width relative to \(\Delta\).

If the final well is very stiff, with both \(b_i\) much larger than both \(a_i\), then \(B^{-1}\) drops out and the exponent tends to \(-\tfrac12\Delta^T\Gamma\Delta\). This is the exponent of the initial wave function at the final minimum. The narrow final state samples \(\psi_0\) at one point, and the angle drops out of the leading term. The overlap itself becomes insensitive to the angle if the next term in the exponent, \(\tfrac12\Delta^T\Gamma B^{-1}\Gamma\Delta\), is also small compared with 1. For a given initial well, keeping this term small requires final frequencies that grow as the square of the displacement.

## (d) Obtain the overlap explicitly in terms of the four frequencies, the displacement and the angle.

**Solution.** Multiplying out \(J^T\Gamma'J\) gives

\[
B_{11}=b_1c^2+b_2s^2,\quad B_{22}=b_1s^2+b_2c^2,\quad B_{12}=cs(b_1-b_2),
\]

with \(\det B=b_1b_2\), since a rotation preserves the determinant. Let \(D=\det A\). Then

\[
D=(a_1+B_{11})(a_2+B_{22})-B_{12}^2=a_1a_2+a_1B_{22}+a_2B_{11}+b_1b_2 .
\]

Using \(c^2=1-s^2\), write \(B_{11}=b_1-s^2(b_1-b_2)\) and \(B_{22}=b_2+s^2(b_1-b_2)\). The terms without \(s^2\) combine into a product:

\[
D=(a_1+b_1)(a_2+b_2)+s^2(a_1-a_2)(b_1-b_2).
\]

For the exponent, let \(S=\Gamma^{-1}+B^{-1}\). The inverse of a symmetric \(2\times2\) matrix gives

\[
S_{11}=\frac1{a_1}+\frac{B_{22}}{b_1b_2},\quad S_{22}=\frac1{a_2}+\frac{B_{11}}{b_1b_2},\quad S_{12}=-\frac{B_{12}}{b_1b_2}.
\]

From \(S=\Gamma^{-1}AB^{-1}\) follows \(\det S=D/(a_1a_2b_1b_2)\). Inverting \(S\) in the same way,

\[
\Delta^TS^{-1}\Delta=\frac{S_{22}\Delta_1^2+S_{11}\Delta_2^2-2S_{12}\Delta_1\Delta_2}{\det S}=\frac ND ,
\]

where multiplication of the numerator by \(a_1a_2b_1b_2\) yields

\[
\begin{aligned}
N={}&\left[a_1b_1b_2+a_1a_2(b_1c^2+b_2s^2)\right]\Delta_1^2\\
&+\left[a_2b_1b_2+a_1a_2(b_1s^2+b_2c^2)\right]\Delta_2^2\\
&+2a_1a_2cs(b_1-b_2)\Delta_1\Delta_2 .
\end{aligned}
\]

The cross term is positive times \((b_1-b_2)\) because \(S_{12}\) is itself negative times \((b_1-b_2)\) when \(cs>0\). The result is

\[
\boxed{\langle0'|0\rangle=\frac{2(a_1a_2b_1b_2)^{1/4}}{\sqrt D}\,\exp\left(-\frac{N}{2D}\right)} .
\]

## (e) What happens when the rotation vanishes? Is zero rotation the only case of this kind?

**Solution.** At \(\theta=0\), \(s=0\) and \(c=1\). The cross term vanishes and

\[
D=(a_1+b_1)(a_2+b_2),
\]

\[
N=a_1b_1(a_2+b_2)\Delta_1^2+a_2b_2(a_1+b_1)\Delta_2^2 .
\]

In \(N/D\) one bracket cancels from each term. Distributing the factor \(2=\sqrt2\,\sqrt2\) over the modes gives

\[
\langle0'|0\rangle=\prod_{i=1}^{2}\left[\frac{2\sqrt{a_ib_i}}{a_i+b_i}\right]^{1/2}\exp\left[-\frac{a_ib_i\Delta_i^2}{2(a_i+b_i)}\right].
\]

Each factor is indeed a one-mode overlap. For one mode, the steps of part (b) give the width factor \(\sqrt{2\pi/(a+b)}\) and the constant \(b-b^2/(a+b)=ab/(a+b)\), so

\[
\sqrt{\frac{\sqrt{ab}}{\pi}}\int dx\,e^{-\frac12ax^2-\frac12b(x-d)^2}
=\left[\frac{2\sqrt{ab}}{a+b}\right]^{1/2}e^{-\frac{ab\,d^2}{2(a+b)}} .
\]

If the frequencies are also unchanged, \(b_i=a_i\), each factor becomes \(e^{-S_i/2}\) with

\[
S_i=\frac{a_i\Delta_i^2}{2}=\frac{\omega_i^2\Delta_i^2/2}{\hbar\omega_i},
\]

the Huang–Rhys factor, which is the relaxation energy counted in phonons. The squared overlap is then \(e^{-S_1-S_2}\).

Zero rotation is sufficient for a product over normal modes but not necessary. What such a product needs is a pair of perpendicular axes along which both \(\Gamma\) and \(B\) are diagonal, so that they are normal-mode axes of both wells. A half turn gives \(J=-\mathbb 1\) and leaves \(B\) unchanged, so it is enough to consider \(-90^\circ<\theta\le90^\circ\). In this range there are three other cases:

- If \(b_1=b_2\), then \(B=b_1\mathbb 1\) at every angle. The final state is round, and the product runs along the initial axes.
- If \(a_1=a_2\), the initial state is round. The product runs along the final axes, with the displacements \((J\Delta)_i\).
- If \(\theta=90^\circ\), then \(B=\mathrm{diag}(b_2,b_1)\). The product pairs each initial mode with the other final mode.

At all other nonzero angles in this range, no perpendicular axes serve both wells. The integral can still be factorized along oblique axes, because two positive definite quadratic forms can always be made diagonal together, but the factors then no longer belong to normal modes. The term \(s^2(a_1-a_2)(b_1-b_2)\) in \(D\) now changes the overlap from its unrotated value even at zero displacement. If the same label marks the stiffer mode in both wells, this term is positive and lowers the prefactor.

## (f) How does a small rotation change the overlap at fixed displacement?

**Solution.** The logarithm is \(\text{const}-\tfrac12\ln D-N/(2D)\). At \(\theta=0\) the derivatives of \(s^2\) and \(c^2\) vanish, while that of \(cs\) is 1. Thus \(D\) has no first-order change, and in \(N\) the cross term alone contributes:

\[
\left.\frac{d\ln\langle0'|0\rangle}{d\theta}\right|_{0}=-\frac{1}{2D}\frac{dN}{d\theta}=\frac{a_1a_2(b_2-b_1)\Delta_1\Delta_2}{(a_1+b_1)(a_2+b_2)} .
\]

The first final axis points along \((c,s)\) in the initial coordinates. Suppose that it is the softer one, \(b_1<b_2\), and that \(\Delta_1\Delta_2>0\). A small positive angle then turns the soft axis, along which the final state is wide, towards the displacement. The overlap rises. A small negative angle lowers it.

## (g) Evaluate the overlap for a model oxide trap.

Take phonon energies of 40 and 70 meV in the initial well and 50 and 90 meV in the final one, \(\Delta=(0.20,\,0.10)\ \mathrm{amu^{1/2}\,nm}\), and \(\theta=20^\circ\). Compare with \(\theta=0\) and \(\theta=-20^\circ\).

**Solution.** In these units \(\hbar^2=4.18016\times10^{-5}\ \mathrm{eV\,amu\,nm^2}\). Since \(a_i=\hbar\omega_i/\hbar^2\), the first value is \(a_1=0.040/(4.18016\times10^{-5})=956.90\). Likewise \(a_2=1674.58\), \(b_1=1196.13\) and \(b_2=2153.03\), all in \(\mathrm{amu^{-1}\,nm^{-2}}\). Then

\[
\begin{aligned}
D={}&(956.90+1196.13)(1674.58+2153.03)\\
&+\sin^2 20^\circ\,(956.90-1674.58)(1196.13-2153.03)\\
={}&8.321\times10^{6}\ \mathrm{amu^{-2}\,nm^{-4}} .
\end{aligned}
\]

Inserting the same values in the three terms of \(N\) gives \(N=2.385\times10^8\ \mathrm{amu^{-2}\,nm^{-4}}\). The exponent is

\[
\frac{N}{2D}=\frac{2.38534\times10^8}{2\times8.32128\times10^6}=14.333 ,
\]

and the prefactor is 0.988. Therefore

\[
\langle0'|0\rangle=0.988\,e^{-14.333}=5.9\times10^{-7},\qquad |\langle0'|0\rangle|^2=3.5\times10^{-13}.
\]

Without rotation the two one-mode overlaps are \(2.405\times10^{-5}\) and \(8.972\times10^{-3}\). Their product is \(2.16\times10^{-7}\), with the square \(4.7\times10^{-14}\). The rotation thus raises the squared overlap by a factor of 7.5. Nearly all of this comes from the exponent, which falls from 15.342 to 14.333; the prefactor moves only from 0.993 to 0.988.

At \(-20^\circ\) the squared overlap is \(3.0\times10^{-15}\), or 0.065 of the unrotated value. The sign agrees with part (f): the displacement points at \(26.6^\circ\), so the positive angle brings the soft final axis close to it. The slope at zero angle is 3.72 per radian. Over \(20^\circ=0.349\) rad, it predicts a change of 1.30 in the logarithm of the overlap, whereas the full formula gives 1.00. The linear estimate is already rough at this angle.

These comparisons hold \(\Delta\) and all frequencies fixed, but not the relaxation energy in the final well,

\[
E_R'=\tfrac12\sum_i\omega_i'^2(J\Delta)_i^2 .
\]

It is 1.54 eV at \(20^\circ\), 2.16 eV at zero angle and 3.26 eV at \(-20^\circ\). The corresponding energy in the initial well, \(\tfrac12\sum_i\omega_i^2\Delta_i^2\), stays at 1.35 eV. The factors above therefore include the change of \(E_R'\) and do not describe a rotation at constant \(E_R'\). The difference is decisive. Both \(E_R'\) and the exponent \(N/(2D)\) are quadratic in \(\Delta\). If the length of \(\Delta\) is adjusted at each angle to keep \(E_R'\) at 2.16 eV, the exponent becomes 20.2 at \(20^\circ\) and 11.1 at \(-20^\circ\), against 15.3 at zero angle. The order of the three overlaps is then reversed. This rescaling also changes the relaxation energy in the initial well, to 1.90 eV at \(20^\circ\) and 0.90 eV at \(-20^\circ\).

## (h) What does this overlap say about capture, and how large are the effects left out?

**Solution.** *Excited final levels.* The squared overlap is the 0-0 Franck–Condon factor, not a capture rate. A rate also needs the electronic coupling and energy conservation. The 0-0 transition is resonant when the total energies of the two ground levels agree. The final zero-point energy is higher by \((50+90-40-70)/2=15\) meV, so the final minimum must lie 15 meV below the initial one, with the energy of the exchanged charge included.

If more electronic energy is released, excited final levels take it up. Their overlaps with \(\psi_0\) were computed by numerical quadrature on a grid, with up to 100 quanta in each mode. The largest Franck–Condon factor is 0.037, for 30 quanta in the first final mode and none in the second, at 1.50 eV above the final ground level. The mean vibrational energy is 1.54 eV, close to \(E_R'\). The small 0-0 factor thus does not mean that every capture process is suppressed by \(10^{-13}\).

*Temperature.* Let \(p_n\) be the thermal population of the initial level \(n=(n_1,n_2)\). A measure of the thermal effect is

\[
P(T)=\sum_n p_n|\langle0'|n\rangle|^2 ,
\]

which reduces to the squared ground-state overlap at \(T=0\). It ignores energy conservation and is not a rate. The same quadrature gives \(P=4.5\times10^{-11}\) at 300 K and \(5.1\times10^{-10}\) at 400 K, about 130 and 1500 times the zero-temperature value. Yet at 300 K the initial ground level still holds 73% of the population. It contributes \(0.73\times3.5\times10^{-13}\), less than 1% of \(P\). The rest comes from sparsely occupied excited levels with much larger overlaps.

*Anharmonicity.* Replace the potential of the first initial mode by a Morse well of the same curvature,

\[
V(Q_1)=D_e\left(1-e^{-\alpha Q_1}\right)^2,\qquad \alpha=\frac{\omega_1}{\sqrt{2D_e}},
\]

with \(D_e=5\) eV, roughly the strength of a strong chemical bond. Its ground state is proportional to \(\exp[-(\lambda-\tfrac12)\alpha Q_1-\lambda e^{-\alpha Q_1}]\), with \(\lambda=2D_e/(\hbar\omega_1)\). Quadrature with this state, at the same displacement and with the same final well, raises the squared overlap by a factor of 3.0, to \(1.1\times10^{-12}\). Here the well softens towards the final minimum. If it is mirrored so that it stiffens in that direction, the factor is 0.34. These factors belong to one mode of one well and to the assumed depth. With \(D_e=3\) eV they are 4.2 and 0.25. They also include a change of the relaxation energy in the initial well: at \(D_e=5\) eV, the share of the first mode goes from 0.77 eV to 0.52 eV in the softening case and to 1.15 eV in the stiffening one. The overlap is this sensitive because it is formed in the tails of both states.

*The real case.* Phonon energies of tens of meV and relaxation energies of one to a few eV are rough typical values for charge traps in SiO2. The parameters at \(20^\circ\) lie in this regime, while the 3.26 eV found at \(-20^\circ\) is towards its upper end. They do not describe one identified defect. In an amorphous oxide the local surroundings vary from site to site, and more than two modes can take part, so a single overlap cannot represent all traps. Of the three effects sized in this part, that of the excited final levels is the largest: their Franck–Condon factors reach 0.037, against \(3.5\times10^{-13}\) for the final ground level. Temperature comes next: at 300 to 400 K, where many devices work, the projection on the final ground state of this model trap exceeds its zero-temperature value by two to three orders of magnitude. This projection leaves out transitions between excited levels of both wells, so it understates the thermal effect at the 0-0 resonance. There an energy-conserving sum over both sets of levels, with a Gaussian broadening of 10 to 25 meV, grows by a few times \(10^5\) at 300 K and a few times \(10^6\) at 400 K. The ground-state overlap alone is therefore no estimate of capture under device conditions. A rate calculation has to include the excited final levels and energy conservation. How much the excited initial levels then matter depends on the energy released: they can dominate when it is far below or far above \(E_R'\), and change the result much less when it is close to \(E_R'\).
